The Lyddane-Sachs-Teller Relation from the Born-Huang Equations, with a GaAs Check, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. Derivation

In GaAs the longitudinal optical phonon has an energy of roughly 36 meV and the transverse one roughly 33 meV. The square of their ratio is 1.190. The static relative permittivity is roughly 13, and the permittivity well above the phonon frequencies but well below the band gap is roughly 11. Their ratio is 1.182. The first number compares two vibration frequencies, the second two permittivities. Inputs this rough cannot show how closely the two agree, and Part 2 gives their ranges. For exact values the Lyddane-Sachs-Teller relation requires equality:

(ω_LO/ω_TO)² = ε_s/ε_∞.   (1)

Here ω_LO and ω_TO are the long-wave longitudinal and transverse optical frequencies, ε_s is the static relative permittivity at fixed strain, and ε_∞ is the relative permittivity with the ions at rest.

### Assumptions and conventions

The crystal is cubic, with two atoms in the primitive cell. The lattice is harmonic and undamped, there are no free carriers, and the strain is held fixed. The electrons follow the ions and the field without delay, which requires phonon energies far below the band gap. The wavevector q is small against the zone boundary, so that neighbouring cells move nearly alike. It is also large against the wavevector of light at the phonon frequency, so that the electric field may be treated as electrostatic. Both limits are given numbers in Part 2.

Equations are in SI units. Oscillating quantities vary as exp(−iωt), E is the macroscopic electric field, P the polarization, and D = ε₀E + P.

### The coordinate

Let atom 1, the positive ion, have mass M₁ and displacement u₁, and atom 2 mass M₂ and displacement u₂. The cell is neutral, so a uniform field exerts no net force on it, and in the long-wave limit neighbouring cells exert none either. The centre of mass therefore stays at rest in an optical vibration:

M₁u₁ + M₂u₂ = 0.

With the relative displacement s = u₁ − u₂ this gives

u₁ = M₂s/(M₁+M₂),  u₂ = −M₁s/(M₁+M₂).

The kinetic energy of a cell becomes

½M₁u̇₁² + ½M₂u̇₂² = ½ṡ²(M₁M₂² + M₂M₁²)/(M₁+M₂)² = ½μṡ²,

μ = M₁M₂/(M₁+M₂).

Dividing by the cell volume Ω gives an energy density. The scaled coordinate

w = √(μ/Ω) s   (2)

absorbs the mass, and the kinetic energy density is ẇ²/2.

### The Born-Huang equations

Let f be the force density conjugate to w, so that ẅ = f. Let u(w,P) be the energy density of the matter, without the energy ε₀E²/2 of the field itself. When w changes by dw, the energy changes by −f·dw. When the polarization changes by dP in the field E, the field does the work E·dP. Hence

du = −f·dw + E·dP.

The field is a more convenient variable than P. Define U = u − P·E. Then

dU = du − P·dE − E·dP = −f·dw − P·dE,

and therefore f = −∂U/∂w and P = −∂U/∂E.

For small amplitudes U is a quadratic form in w and E. Terms linear in one vector vanish by symmetry, since twofold rotations about the cube axes reverse each component in turn. The same rotations remove products of different components, such as w_xE_y. The threefold rotation about a body diagonal permutes x, y and z and so makes the coefficients of the three components equal within each kind of product: w², w·E and E². The three kinds keep separate coefficients. What is left is

U = −½b₁₁w² − b₁₂w·E − ½b₂₂E².   (3)

Differentiation gives the Born-Huang equations:

ẅ = b₁₁w + b₁₂E,   (4)

P = b₁₂w + b₂₂E.   (5)

One coefficient b₁₂ stands in both, because both cross terms come from the same term of U. The force that a field exerts on the ions and the polarization that the moving ions produce are thus two aspects of one coupling.

The field in (3) is the macroscopic field, averaged over a cell. The field acting on an ion differs from it, since the neighbouring dipoles contribute. That difference is linear in w and E and is already contained in the three coefficients. No particular model of the local field is needed for (1).

### The permittivity

With time dependence exp(−iωt), ẅ = −ω²w. Equation (4) becomes

−ω²w = b₁₁w + b₁₂E,

(−b₁₁ − ω²)w = b₁₂E,

w = b₁₂E/(−b₁₁ − ω²).

Insertion in (5) gives

P = [b₂₂ + b₁₂²/(−b₁₁ − ω²)]E.

Since D = ε₀E + P = ε₀ε(ω)E,

ε(ω) = 1 + b₂₂/ε₀ + b₁₂²/[ε₀(−b₁₁ − ω²)].   (6)

For ω² far above −b₁₁ the ions cannot follow and the last term vanishes:

ε_∞ = 1 + b₂₂/ε₀.   (7)

At ω = 0,

ε_s = ε_∞ + b₁₂²/[ε₀(−b₁₁)].   (8)

A stable lattice at E = 0 needs −b₁₁ > 0, so ε_s ≥ ε_∞. "Far above" means high on the phonon scale while still low on the electronic scale. GaAs leaves ample room between them: tens of meV against a gap of roughly 1.4 eV.

### Free vibrations

No external charge is present, and the field is electrostatic. For a plane wave exp(iq·r), curl E = 0 and div D = 0 become

q × E = 0,  q·D = 0.

The first says that E is parallel to q or zero.

**Transverse modes.** If w is perpendicular to q, (5) splits into parts along and across q. Along q, w contributes nothing, so D = (ε₀ + b₂₂)E there. The condition q·D = 0 then gives E = 0. Equation (4) reduces to ẅ = b₁₁w, and

ω_TO² = −b₁₁.   (9)

The macroscopic field vanishes, though the field at an ion need not. There are two such modes, one for each direction across q.

**Longitudinal mode.** If w is parallel to q, then E, P and D are parallel to q as well, and q·D = 0 requires D = 0:

0 = ε₀E + b₁₂w + b₂₂E = ε₀ε_∞E + b₁₂w,

E = −b₁₂w/(ε₀ε_∞).   (10)

Equation (7) was used in the first line. Insertion in (4) gives

ẅ = [b₁₁ − b₁₂²/(ε₀ε_∞)]w,

ω_LO² = ω_TO² + b₁₂²/(ε₀ε_∞).   (11)

The square of b₁₂ makes the shift positive whatever the sign of the ionic charge. Physically, a longitudinal wave piles up bound charge in sheets across q. The field of these sheets pulls the ions back and stiffens the motion. The electrons weaken this field by the factor ε_∞. In a transverse wave the polarization lies within the planes of equal phase, no charge accumulates, and the extra stiffness is absent.

### The relation

With (9), equation (8) reads

b₁₂² = ε₀(ε_s − ε_∞)ω_TO².   (12)

Insertion in (11) gives

ω_LO² = ω_TO² + (ε_s − ε_∞)ω_TO²/ε_∞ = ω_TO²ε_s/ε_∞,

which is (1).

The three coefficients fix four measurable quantities, ω_TO, ω_LO, ε_s and ε_∞. One relation among the four must therefore exist. Masses, ionic charge and cell volume cancel from it.

A second route shows its meaning. Solve D = ε₀ε_∞E + b₁₂w for E and insert it in (4):

ẅ = −ω_TO²w + b₁₂(D − b₁₂w)/(ε₀ε_∞) = −ω_LO²w + b₁₂D/(ε₀ε_∞).

So ω_TO² is the stiffness of w at fixed E, and ω_LO² is its stiffness at fixed D. A static displacement can be written either way:

w = b₁₂E/ω_TO² = b₁₂D/(ε₀ε_∞ω_LO²).

Cancelling b₁₂ gives D/E = ε₀ε_∞ω_LO²/ω_TO². This ratio is ε₀ε_s by definition, and (1) follows again.

If b₁₂ = 0, a uniform relative displacement produces no dipole. Then ω_LO = ω_TO and ε_s = ε_∞. This is the case of Si and Ge, where inversion about the bond centre exchanges the two equal atoms. It leaves s unchanged but reverses P, so P cannot be proportional to s.

The permittivity itself takes a form suited to implementation. From (6), (7), (9) and (12),

ε(ω) = ε_∞ + (ε_s − ε_∞)ω_TO²/(ω_TO² − ω²)

= [ε_∞ω_TO² − ε_∞ω² + ε_sω_TO² − ε_∞ω_TO²]/(ω_TO² − ω²)

= [ε_sω_TO² − ε_∞ω²]/(ω_TO² − ω²)

= ε_∞(ω_LO² − ω²)/(ω_TO² − ω²).   (13)

The last step uses ε_sω_TO² = ε_∞ω_LO². The permittivity has its pole at ω_TO and its zero at ω_LO, and it is negative between them.

### The Born charge

The Born charge Z* is defined by the dipole Z*es of a cell at zero macroscopic field, where e is the elementary charge. Thus P = Z*es/Ω. Equations (5) and (2) give P = b₁₂√(μ/Ω) s for the same situation. Comparison yields

b₁₂ = Z*e/√(μΩ).   (14)

Equation (12) fixes only the square of b₁₂. The sign of Z* must come from elsewhere, since a dynamic charge need not have the sign of the static ionic charge. For GaAs, with Ga as atom 1, and for the point-ion model of Part 2 it is positive, and that root is taken here:

Z* = (ω_TO/e)√[ε₀μΩ(ε_s − ε_∞)].   (15)

### The coupling to channel electrons

In a longitudinal vibration the field (10) scatters electrons. Its strength follows from the zero-point motion. In a crystal of volume V, one longitudinal mode has the energy V(½ẇ² + ½ω_LO²w²), averaged over the wave. In the ground state the two terms are equal and sum to ħω_LO/2:

Vω_LO²⟨w²⟩ = ½ħω_LO,

⟨w²⟩ = ħ/(2Vω_LO).

As an operator, the displacement in this mode is w = A[a exp(iq·r) + a† exp(−iq·r)], where a† creates a phonon and a removes one. In the ground state only the product aa† contributes to the mean square, so ⟨w²⟩ = A². Emission into the empty mode comes from the a† term, whose amplitude is also A. Its squared matrix element therefore contains ⟨w²⟩.

The potential φ obeys E = −iqφ, so its magnitude is E/q. With (10), the squared matrix element of the electron's potential energy for emission into an empty mode is

|M_q|² = e²b₁₂²⟨w²⟩/(ε₀²ε_∞²q²).

Equation (11) gives b₁₂² = ε₀ε_∞(ω_LO² − ω_TO²). Therefore

|M_q|² = [e²ħω_LO/(2ε₀Vq²)] C,   (16)

C = (1 − ω_TO²/ω_LO²)/ε_∞ = 1/ε_∞ − 1/ε_s.   (17)

The last equality is (1). In thermal equilibrium the factor for emission is N+1 and for absorption N, where N is the Bose occupation number. Equation (16) describes plane-wave electrons in a uniform crystal without screening by other carriers.

The two forms of C are equal for consistent data. They respond differently to errors. In a weakly polar crystal such as GaAs, C is a small difference of nearly equal terms. It then magnifies the errors, and a transport code inherits the magnified error in its scattering rate.

## Part 2. Numerical tests, GaAs, and limits

The following is taken from Part 1. The scaled coordinate is w = √(μ/Ω) s, with s the relative displacement of the two ions, μ their reduced mass and Ω the cell volume. The Born-Huang equations are ẅ = b₁₁w + b₁₂E and P = b₁₂w + b₂₂E, with E the macroscopic field. They give ω_TO² = −b₁₁, ω_LO² = ω_TO² + b₁₂²/(ε₀ε_∞), and ω_LO²/ω_TO² = ε_s/ε_∞. The permittivity is ε_∞(ω_LO²−ω²)/(ω_TO²−ω²). The Born charge Z* is defined by b₁₂ = Z*e/√(μΩ), and the polar coupling factor is C = 1/ε_∞ − 1/ε_s.

### A lattice of point ions

A microscopic model can test the relation without assuming the Born-Huang equations. Place polarizable point ions with charges +Z and −Z on a zincblende lattice. In Hartree atomic units, where 1/ε₀ = 4π, the cube edge is 10 bohr, so Ω = 10³/4 = 250 bohr³. The masses are 130000 and 140000 electron masses, and the polarizabilities 10 and 30 bohr³. Springs of 0.02 hartree/bohr² join unlike nearest neighbours, and springs of 0.01 hartree/bohr² join like second neighbours. Each spring resists relative displacement equally in all directions.

The dipole fields were summed over the whole lattice at a wavevector of 0.001 × 2π/a along [100], where a is the cube edge. The frequencies came from diagonalizing the equations of motion. The permittivities came from a separate calculation, the polarization caused by an applied longitudinal field. Such a field equals D/ε₀, so 1/ε = 1 − P/D. For three charges the results were:

- Z = 0.3: (ω_LO/ω_TO)² = 1.07770, ε_s/ε_∞ = 1.07771.
- Z = 0.5: both ratios 1.24192.
- Z = 0.7: both ratios 1.57908.

A law with the first power of the frequency ratio fails here. For Z = 0.7 it would require √1.57908 = 1.257 to equal 1.579. At Z = 0.5 the squared frequency ratio and the permittivity ratio differ by 1.25×10⁻⁶, and at ten times the wavevector by 1.25×10⁻⁴. The difference grows by a factor of 100, as q², which is what a long-wave relation should show.

The second-neighbour springs stiffen the lattice against shear. Without them, the lowest squared frequency for Z = 0.7 is negative at this wavevector; with them it is positive for all three charges. This does not make every one of the crystals stable: for Z = 0.7 some vibrations at the zone boundary still have negative squared frequencies. That case tests the long-wave equations, but it does not describe a crystal that could exist in this structure. The second-neighbour springs do not stretch when like ions move together and so leave the long-wave optical modes unchanged.

### How the coefficients arise in this model

At small q the field at either ion is E + P/(3ε₀), a result that the lattice sum reproduces within the tested 0.1 percent. Let α be the sum of the two polarizabilities, in SI units, and κ = α/(3ε₀Ω). Then

P = (Zes + αE_loc)/Ω,

E_loc = E + Zes/(3ε₀Ω) + κE_loc,

E_loc = [E + Zes/(3ε₀Ω)]/(1 − κ).

Insertion in P, with α/(3ε₀Ω) = κ, gives

P = (Zes/Ω)[1 + κ/(1−κ)] + αE/[Ω(1−κ)]

= Zes/[Ω(1−κ)] + αE/[Ω(1−κ)].

The Born charge is therefore Z/(1−κ), and

ε_∞ = 1 + 3κ/(1−κ) = (1+2κ)/(1−κ).

In atomic units κ = 4π×40/(3×250) = 0.6702. For Z = 0.5 this gives

Z* = 0.5/0.3298 = 1.52,

ε_∞ = 2.3404/0.3298 = 7.10.

The full lattice gives 1.5161 and 7.0966. The moving ion polarizes its surroundings, and in this model the dipole is about three times that of the bare ions.

The force has the same factor. Four springs k act on each ion, so

μs̈ = −4ks + ZeE_loc = −[4k − Z²e²/(3ε₀Ω(1−κ))]s + [Ze/(1−κ)]E.

The coefficient of E is again Z*e, as it must be if the same b₁₂ stands in both Born-Huang equations. The lattice gives b₁₂ = 3.69321×10⁻⁴ atomic units from the polarization and the same value from the force. The first bracket shows that the local field softens the transverse mode even though the macroscopic field is zero.

The coefficients found in this way predict ω_LO = 1.1135×10⁻³ hartree/ħ, and diagonalization gives the same value. The formula for ε(ω) was tested at 0.5ω_TO and 1.5ω_LO and agreed with the lattice response within the tolerance of 0.2 percent.

The relation (1) has been derived from the Born-Huang equations and confirmed in the long-wave limit by a lattice of point ions. What remains is to see why the strain must be fixed, what the rough GaAs data can prove, how errors affect the scattering strength, and where the relation does not carry over.
